# Why the one-third-coupler CNOT gate succeeds with probability one ninth: test program

```python
"""Postselected linear-optical controlled-NOT gate.

Result under test: with one photon in the control rails (c0, c1), one in the
target rails (t0, t1), and couplers that keep a power fraction eta = 1/3 in
their own guide, the amplitudes of events with one photon left in each rail
pair form the matrix CNOT/3. Success probability is 1/9 for every input.

Symbols: guides are numbered VC, C0, C1, T0, T1, VT (VC and VT enter empty).
A coupler of angle theta maps a+ -> cos(theta) a+ + i sin(theta) b+, so
eta = cos(theta)^2. V is the squared overlap of the two photon wave packets.
"""
from itertools import combinations_with_replacement
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

VC, C0, C1, T0, T1, VT = range(6)
CONTROL, TARGET = (C0, C1), (T0, T1)
LOGICAL = [(0, 0), (0, 1), (1, 0), (1, 1)]
CNOT = np.array([[1, 0, 0, 0], [0, 1, 0, 0], [0, 0, 0, 1], [0, 0, 1, 0]])


def circuit(eta=1/3, angle_scale=1.0, arm_phase=0.0):
    """List of (i, j, angle): coupler if i != j, phase shifter if i == j."""
    keep = np.arccos(np.sqrt(eta)) * angle_scale
    half = np.pi / 4 * angle_scale
    quarter = -np.pi / 2
    return [(T1, T1, quarter), (T0, T1, half), (T1, T1, quarter),
            (VC, C0, keep), (C1, T0, keep), (T1, VT, keep),
            (T1, T1, quarter + arm_phase), (T0, T1, half),
            (T1, T1, quarter), (C1, C1, np.pi)]


def fock_basis(modes, photons):
    states = []
    for places in combinations_with_replacement(range(modes), photons):
        states.append(tuple(places.count(m) for m in range(modes)))
    return states, {s: k for k, s in enumerate(states)}


def hop(states, index, i, j):
    """Matrix of (create in i)(annihilate in j)."""
    matrix = np.zeros((len(states), len(states)))
    for col, occ in enumerate(states):
        if occ[j]:
            new = list(occ)
            factor = np.sqrt(new[j])
            new[j] -= 1
            new[i] += 1
            matrix[index[tuple(new)], col] = factor * np.sqrt(new[i])
    return matrix


def fock_evolution(elements, photons, copies=1):
    """Evolution by exponentials of the coupler Hamiltonians.
    copies=2 doubles every guide to hold a second, orthogonal wave packet."""
    states, index = fock_basis(6 * copies, photons)
    total = np.eye(len(states), dtype=complex)
    for i, j, angle in elements:
        generator = np.zeros((len(states), len(states)))
        for shift in range(0, 6 * copies, 6):
            generator += hop(states, index, i + shift, j + shift)
            if i != j:
                generator += hop(states, index, j + shift, i + shift)
        total = expm(1j * angle * generator) @ total
    return total, states, index


def occupation(guides, modes=6):
    return tuple(list(guides).count(m) for m in range(modes))


def kept_amplitudes(elements):
    total, _, index = fock_evolution(elements, 2)
    pos = [index[occupation((CONTROL[c], TARGET[t]))] for c, t in LOGICAL]
    return total[np.ix_(pos, pos)]


def right_and_wrong(table):
    """Probabilities of right and wrong kept outputs for each input."""
    right = np.sum(table * CNOT, axis=0)
    return right, np.sum(table, axis=0) - right


def mode_matrix(elements):
    total = np.eye(6, dtype=complex)
    for i, j, angle in elements:
        step = np.eye(6, dtype=complex)
        if i == j:
            step[i, i] = np.exp(1j * angle)
        else:
            step[i, i] = step[j, j] = np.cos(angle)
            step[i, j] = step[j, i] = 1j * np.sin(angle)
        total = step @ total
    return total


# --- ideal gate: Fock-space evolution against the derived matrix
gate = kept_amplitudes(circuit())
assert np.allclose(gate, CNOT / 3, atol=1e-12)
rng = np.random.default_rng(4)
for _ in range(20):
    psi = rng.normal(size=4) + 1j * rng.normal(size=4)
    psi /= np.linalg.norm(psi)
    assert abs(np.linalg.norm(gate @ psi)**2 - 1/9) < 1e-12

# --- direct and exchange paths against the Fock-space evolution
U = mode_matrix(circuit())
direct = np.zeros((4, 4), dtype=complex)
exchange = np.zeros((4, 4), dtype=complex)
for col, (c, t) in enumerate(LOGICAL):
    for row, (p, q) in enumerate(LOGICAL):
        a, b, x, y = CONTROL[c], TARGET[t], CONTROL[p], TARGET[q]
        direct[row, col] = U[x, a] * U[y, b]
        exchange[row, col] = U[x, b] * U[y, a]
assert np.allclose(direct + exchange, gate, atol=1e-12)
assert np.allclose(direct, np.diag([1, 1, -1, -1]) / 3, atol=1e-12)
expected_exchange = np.zeros((4, 4))
expected_exchange[2:, 2:] = 1/3
assert np.allclose(exchange, expected_exchange, atol=1e-12)

# --- central couplers alone, and whole gate, for general eta
for eta in (0.1, 0.3, 1/3, 0.5, 2/3, 0.9):
    theta = np.arccos(np.sqrt(eta))
    core = kept_amplitudes([(VC, C0, theta), (C1, T0, theta), (T1, VT, theta)])
    assert np.allclose(core, np.diag([eta, eta, 2*eta - 1, eta]), atol=1e-12)
    right, wrong = right_and_wrong(abs(kept_amplitudes(circuit(eta)))**2)
    assert np.allclose(right[:2], eta**2) and np.allclose(wrong[:2], 0)
    assert np.allclose(right[2:], (1 - eta)**2 / 4)
    assert np.allclose(wrong[2:], (1 - 3*eta)**2 / 4)

# --- the phase between the target couplers is needed: plain couplers fail
plain = [e for e in circuit() if e[0] != e[1]]
plain_right, plain_wrong = right_and_wrong(abs(kept_amplitudes(plain))**2)
assert np.allclose(plain_right, 0) and np.allclose(plain_wrong, 1/9)


# --- partly distinguishable photons in a doubled mode space
pair_evolution, pair_states, pair_index = fock_evolution(circuit(), 2, 2)


def overlap_table(V):
    table = np.zeros((4, 4))
    for col, (c, t) in enumerate(LOGICAL):
        a, b = CONTROL[c], TARGET[t]
        out = (np.sqrt(V) * pair_evolution[:, pair_index[occupation((a, b), 12)]]
               + np.sqrt(1 - V)
               * pair_evolution[:, pair_index[occupation((a, b + 6), 12)]])
        for amp, occ in zip(out, pair_states):
            rails = tuple(occ[m] + occ[m + 6] for m in range(6))
            for row, (p, q) in enumerate(LOGICAL):
                if rails == occupation((CONTROL[p], TARGET[q])):
                    table[row, col] += abs(amp)**2
    return table


for V in (0.0, 0.5, 0.97, 1.0):
    right, wrong = right_and_wrong(overlap_table(V))
    assert np.allclose(right, 1/9)
    assert np.allclose(wrong, [0, 0, 2*(1 - V)/9, 2*(1 - V)/9])
    assert np.allclose((wrong / (right + wrong))[2:], 2*(1 - V)/(3 - 2*V))


def click_table(photons_each, transmission):
    """Threshold detectors on c0, c1, t0, t1; exactly one click per qubit.
    Equal loss on all guides is moved to the detectors."""
    total, states, index = fock_evolution(circuit(), 2 * photons_each)
    table = np.zeros((4, 4))
    dark = 1 - transmission
    for col, (c, t) in enumerate(LOGICAL):
        start = occupation([CONTROL[c], TARGET[t]] * photons_each)
        for amp, occ in zip(total[:, index[start]], states):
            for row, (p, q) in enumerate(LOGICAL):
                chance = (1 - dark**occ[CONTROL[p]]) * (1 - dark**occ[TARGET[q]])
                chance *= dark**(occ[CONTROL[1 - p]] + occ[TARGET[1 - q]])
                table[row, col] += abs(amp)**2 * chance
    return table


# --- worked example: round, rough values for a silicon strip-guide chip
wavelength_nm = 1550.0
transfer_um = 45.0          # length for full power transfer
V_example = 0.97
scale_error = 0.03          # common relative error of coupling strength
arm_um, arm_dT, dn_dT = 200.0, 0.5, 1.8e-4
pulse_rate, pair_x, loss_dB = 50e6, 0.02, 10.0
dark_rate, window_s, temperature = 100.0, 1e-9, 300.0

kappa = np.pi / (2 * transfer_um)
length_third = np.arccos(np.sqrt(1/3)) / kappa
length_half = np.pi / 4 / kappa
for length, crossed in ((length_third, 2/3), (length_half, 1/2)):
    run = solve_ivp(lambda z, a: 1j * kappa * a[::-1], (0, length),
                    np.array([1, 0], dtype=complex), rtol=1e-9, atol=1e-11)
    assert abs(abs(run.y[1, -1])**2 - crossed) < 1e-6

transmission = 10**(-loss_dB / 10)
single_table = click_table(1, transmission)
assert np.allclose(single_table, transmission**2 * CNOT / 9, atol=1e-12)
double_table = click_table(2, transmission)
s_right, s_wrong = right_and_wrong(single_table)
d_right, d_wrong = right_and_wrong(double_table)
double_error = pair_x * d_wrong / (s_right + pair_x * (d_right + d_wrong))
rate = pulse_rate * (1 - pair_x) * pair_x * s_right[0]

ov_right, ov_wrong = right_and_wrong(overlap_table(V_example))
sc_right, sc_wrong = right_and_wrong(
    abs(kept_amplitudes(circuit(angle_scale=1 + scale_error)))**2)
phase = 2 * np.pi * arm_um * 1e3 / wavelength_nm * dn_dT * arm_dT
ph_right, ph_wrong = right_and_wrong(
    abs(kept_amplitudes(circuit(arm_phase=phase)))**2)
assert np.allclose(ph_wrong / (ph_right + ph_wrong), np.sin(phase / 2)**2)
singles = pulse_rate * pair_x * transmission
accidental = 2 * singles * 2 * dark_rate * window_s
photon_J = const.h * const.c / (wavelength_nm * 1e-9)
thermal = 1 / np.expm1(photon_J / (const.k * temperature))


def clean(value):
    return round(float(np.real(value)), 6) + 0.0


print("Kept amplitudes (control,target), dimensionless")
print("in   out  direct    exchange  sum       probability")
for col, (c, t) in enumerate(LOGICAL):
    for q in (0, 1):
        row = 2 * c + q
        print(f"{c}{t}   {c}{q}  {clean(direct[row, col]):8.5f}"
              f"  {clean(exchange[row, col]):8.5f}"
              f"  {clean(gate[row, col]):8.5f}"
              f"  {clean(abs(gate[row, col])**2):8.5f}")
print("Success probability per input:",
      np.round(np.sum(abs(gate)**2, axis=0), 6))
print(f"Success probability in percent: {100*np.sum(abs(gate[:, 0])**2):.3f} %")
bell = gate @ (np.array([1, 0, 1, 0]) / np.sqrt(2))
print("Input (00+10)/sqrt2, kept amplitudes 00,01,10,11:",
      [clean(v) for v in bell])
print(f"  its success probability: {np.linalg.norm(bell)**2:.6f}")
print("Kept fraction eta: P(control 0), P right, P wrong (control 1)")
for eta in (0.30, 1/3, 2/3):
    r, w = right_and_wrong(abs(kept_amplitudes(circuit(eta)))**2)
    print(f"  {eta:.4f}: {r[0]:.5f}, {r[2]:.5f}, {clean(w[2]):.5f}")
print("No phase shifters: P right, P wrong:",
      clean(plain_right[0]), clean(plain_wrong[0]))
r, w = right_and_wrong(overlap_table(0.0))
print(f"Distinguishable, control 1: P right {r[2]:.5f}, wrong {w[2]:.5f}")
print(f"Wavelength: {wavelength_nm:.0f} nm")
print(f"Full-transfer length: {transfer_um:.1f} um")
print(f"Coupling strength: {kappa:.5f} rad/um")
print(f"Coupler length, 1/3 kept: {length_third:.2f} um")
print(f"Coupler length, 1/2 kept: {length_half:.2f} um")
print(f"Pulse rate: {pulse_rate/1e6:.0f} MHz; pair parameter x: {pair_x}")
print(f"Loss per photon: {loss_dB:.0f} dB; transmission: {transmission:.3f}")
print(f"Right coincidences from single pairs: {rate:.0f} per s")
print(f"Overlap V: {V_example}; wrong fraction, control 1: "
      f"{100*ov_wrong[2]/(ov_right[2]+ov_wrong[2]):.2f} %")
print(f"Coupling error: {100*scale_error:.0f} %; kept fraction becomes "
      f"{np.cos(np.arccos(np.sqrt(1/3))*(1+scale_error))**2:.4f}")
print("  success probability per input:", np.round(sc_right + sc_wrong, 5))
print("  wrong fraction per input (%):",
      np.round(100 * abs(sc_wrong) / (sc_right + sc_wrong), 3))
print(f"Arm length {arm_um:.0f} um, difference {arm_dT} K, "
      f"dn/dT {dn_dT:.1e} per K")
print(f"  phase error {phase:.4f} rad; wrong fraction "
      f"{100*ph_wrong[0]/(ph_right[0]+ph_wrong[0]):.3f} %")
print("Double pairs, wrong fraction per input (%):",
      np.round(100 * double_error, 2))
print(f"Dark rate {dark_rate:.0f} per s per detector, "
      f"window {window_s*1e9:.0f} ns")
print(f"  photon-dark coincidences, upper bound: {accidental:.3f} per s")
print(f"Thermal photons per mode at {temperature:.0f} K: {thermal:.1e}")
print("tests ok")
```

Printed output:

```
Kept amplitudes (control,target), dimensionless
in   out  direct    exchange  sum       probability
00   00   0.33333   0.00000   0.33333   0.11111
00   01   0.00000   0.00000   0.00000   0.00000
01   00   0.00000   0.00000   0.00000   0.00000
01   01   0.33333   0.00000   0.33333   0.11111
10   10  -0.33333   0.33333   0.00000   0.00000
10   11   0.00000   0.33333   0.33333   0.11111
11   10   0.00000   0.33333   0.33333   0.11111
11   11  -0.33333   0.33333   0.00000   0.00000
Success probability per input: [0.111111 0.111111 0.111111 0.111111]
Success probability in percent: 11.111 %
Input (00+10)/sqrt2, kept amplitudes 00,01,10,11: [0.235702, 0.0, 0.0, 0.235702]
  its success probability: 0.111111
Kept fraction eta: P(control 0), P right, P wrong (control 1)
  0.3000: 0.09000, 0.12250, 0.00250
  0.3333: 0.11111, 0.11111, 0.00000
  0.6667: 0.44444, 0.02778, 0.25000
No phase shifters: P right, P wrong: 0.0 0.111111
Distinguishable, control 1: P right 0.11111, wrong 0.22222
Wavelength: 1550 nm
Full-transfer length: 45.0 um
Coupling strength: 0.03491 rad/um
Coupler length, 1/3 kept: 27.37 um
Coupler length, 1/2 kept: 22.50 um
Pulse rate: 50 MHz; pair parameter x: 0.02
Loss per photon: 10 dB; transmission: 0.100
Right coincidences from single pairs: 1089 per s
Overlap V: 0.97; wrong fraction, control 1: 5.66 %
Coupling error: 3 %; kept fraction becomes 0.3066
  success probability per input: [0.094   0.094   0.1205  0.12312]
  wrong fraction per input (%): [0.    0.    0.469 2.586]
Arm length 200 um, difference 0.5 K, dn/dT 1.8e-04 per K
  phase error 0.0730 rad; wrong fraction 0.133 %
Double pairs, wrong fraction per input (%): [3.36 3.36 6.11 6.11]
Dark rate 100 per s per detector, window 1 ns
  photon-dark coincidences, upper bound: 0.040 per s
Thermal photons per mode at 300 K: 3.7e-14
tests ok
```
